# Why Hartree-Fock lengthens and MP2 shortens the iron-ring distance in ferrocene: verification in Python

```python
# Result under test: in ferrocene, correlation pulls the rings toward iron, so
# Hartree-Fock (HF) is too long, while MP2 overdoes the pull and is too short,
# relative to coupled cluster in the same orbital space.
# R: iron to ring-centre distance; V=(ia|jb); D=e_a+e_b-e_i-e_j > 0.
# K=sum V(2V-V'): coupling strength; N=sum V(2V-V')/D^2: squared norm
# of the first-order wavefunction.
# E2=-sum V(2V-V')/D, hence |E2|=K/D_h=N*D_m with two mean gaps D_h, D_m.
# Energies are in hartree (Eh), distances in angstrom.
import numpy as np
from scipy.linalg import eigh, solve_triangular
from pyscf import gto, scf, cc, ao2mo, fci, lib, df

lib.num_threads(1)
KAPPA = 1.45  # inverse hartree, parameter of the kappa-MP2 method
FITTING = {"Fe": "def2-svp-jkfit", "C": "def2-svp-jkfit", "H": "weigend"}


def second_order(V, e_occ, e_vir):
    gap = e_vir[None, :] - e_occ[:, None]
    decay = np.exp(-KAPPA * gap)
    K = N = damped = 0.0
    pairs = np.zeros((len(e_occ), len(e_occ)))
    for i in range(len(e_occ)):
        D = gap[i][:, None, None] + gap[None, :, :]
        strength = V[i] * (2 * V[i] - V[i].transpose(2, 1, 0))
        terms = -strength / D
        K += strength.sum()
        N -= np.sum(terms / D)
        damped += np.sum(terms * (1 - decay[i][:, None, None] * decay)**2)
        pairs[i] = terms.sum(axis=(0, 2))
    return dict(E2=pairs.sum(), K=K, N=N, damped=damped, pairs=pairs)


def coupled_cluster(h1, eri, energies, nocc):
    n = len(energies)
    model = gto.M(verbose=0)
    model.nelectron = 2 * nocc
    model.incore_anyway = True
    mf = scf.RHF(model)
    mf.get_hcore = lambda *args: h1
    mf.get_ovlp = lambda *args: np.eye(n)
    mf._eri = ao2mo.restore(8, eri, n)
    mf.mo_coeff = np.eye(n)
    mf.mo_energy = energies
    mf.mo_occ = np.array([2.0] * nocc + [0.0] * (n - nocc))
    mf.e_tot = 0.0
    mf.converged = True
    solver = cc.CCSD(mf)
    solver.verbose = 0
    solver.conv_tol = 1e-7
    solver.conv_tol_normt = 1e-5
    eris = solver.ao2mo()
    emp2, t1, t2 = solver.init_amps(eris)
    zero = np.zeros_like(t1)
    # The odd part of one amplitude update is its part linear in t2;
    # its energy is the third-order energy.
    plus = solver.update_amps(zero, t2, eris)[1]
    minus = solver.update_amps(zero, -t2, eris)[1]
    e3 = solver.energy(zero, (plus - minus) / 2, eris)
    solver.kernel(eris=eris)
    assert solver.converged
    triples = solver.ccsd_t(eris=eris)
    return dict(E2=emp2, E3=e3, ccsd=solver.e_corr,
                ccsdt=solver.e_corr + triples, t2_first=t2,
                t2=solver.t2, T1=np.linalg.norm(solver.t1) / np.sqrt(2 * nocc))


def check_on_determinants():
    mol = gto.M(atom="Li 0 0 0; H 0 0 1.6", basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    C, e, n, nocc = mf.mo_coeff, mf.mo_energy, mol.nao, 2
    h1 = C.T @ mf.get_hcore() @ C
    eri = ao2mo.restore(1, ao2mo.full(mol, C), n)
    strings = [int(s) for s in fci.cistring.make_strings(range(n), nocc)]
    e_string = np.array([sum(e[p] for p in range(n) if (s >> p) & 1)
                         for s in strings])
    H0 = (e_string[:, None] + e_string[None, :]).ravel()
    h2 = fci.direct_spin1.absorb_h1e(h1, eri, n, (nocc, nocc), 0.5)
    size, ns = len(H0), len(strings)
    H = np.array([fci.direct_spin1.contract_2e(
        h2, unit.reshape(ns, ns), n, (nocc, nocc)).ravel()
        for unit in np.eye(size)]).T
    coupling = H[1:, 0]
    psi1 = -coupling / (H0[1:] - H0[0])
    W = H - np.diag(H0)
    third = psi1 @ W[1:, 1:] @ psi1 - W[0, 0] * (psi1 @ psi1)
    full = np.linalg.eigvalsh(H)[0] - H[0, 0]
    mp = second_order(eri[:nocc, nocc:, :nocc, nocc:], e[:nocc], e[nocc:])
    cluster = coupled_cluster(h1, eri, e, nocc)
    assert abs(mp["E2"] - coupling @ psi1) < 1e-8
    assert abs(mp["K"] - coupling @ coupling) < 1e-8
    assert abs(mp["N"] - psi1 @ psi1) < 1e-8
    assert abs(cluster["E3"] - third) < 1e-7
    assert abs(cluster["ccsdt"] - full) < 2e-4
    print(f"LiH third order, determinants / amplitudes (Eh): "
          f"{third:.7f} / {cluster['E3']:.7f}")
    print(f"LiH full diagonalization / CCSD(T) (Eh): "
          f"{full:.6f} / {cluster['ccsdt']:.6f}")


# Symmetry: irreps 0..3; bit 0 = odd under y->-y, bit 1 = odd under z->-z.
def reflections(mol):
    atom, odd_y, odd_z = [], [], []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        order = [1, -1, 0] if l == 1 else range(-l, l + 1)
        for _ in range(mol.bas_nctr(shell)):
            for m in order:
                atom.append(mol.bas_atom(shell))
                odd_y.append(-1 if m < 0 else 1)
                odd_z.append((-1)**(l + abs(m)))
    atom, coords = np.array(atom), mol.atom_coords()
    start, index = mol.aoslice_by_atom()[:, 2], np.arange(len(atom))
    operations, images = [], []
    for axis, sign in ((1, odd_y), (2, odd_z)):
        mirror = coords.copy()
        mirror[:, axis] *= -1
        image = np.linalg.norm(mirror[:, None] - coords[None],
                               axis=2).argmin(axis=1)
        images.append(image)
        operations.append((start[image[atom]] + index - start[atom],
                           np.array(sign)))
    y, z = images
    numbers = np.arange(mol.natm)
    unique = numbers == np.minimum.reduce([numbers, y, z, y[z]])
    return operations, np.flatnonzero(unique), np.flatnonzero(unique[atom])


def adapted_functions(operations, functions, irrep):
    columns = np.zeros((len(operations[0][0]), len(functions)))
    for use in range(4):
        image, sign = functions.copy(), np.ones(len(functions))
        for bit in (0, 1):
            if (use >> bit) & 1:
                permutation, parity = operations[bit]
                sign = sign * parity[image] * (-1)**((irrep >> bit) & 1)
                image = permutation[image]
        columns[image, np.arange(len(functions))] += sign / 4
    keep = np.abs(columns).max(axis=0) > 1e-12
    return columns[:, keep], np.flatnonzero(keep)


def symmetry_factors(mol, atoms):
    S = mol.intor("int1e_ovlp")
    operations, _, functions = reflections(mol)
    parts, blocks, first = [], [], 0
    for irrep in range(4):
        U, _ = adapted_functions(operations, functions, irrep)
        w, v = eigh(U.T @ S @ U)
        parts.append(U @ (v / np.sqrt(w)))
        blocks.append(slice(first, first + len(w)))
        first += len(w)
    X = np.hstack(parts)
    aux = gto.M(atom=atoms, basis=FITTING, verbose=0)
    metric = aux.intor("int2c2e")
    operations, unique, functions = reflections(aux)
    small = gto.M(atom=[atoms[k] for k in unique], basis=FITTING, verbose=0,
                  spin=int(mol.atom_charges()[unique].sum() % 2))
    raw = df.incore.aux_e2(mol, small, "int3c2e", aosym="s2ij")
    raw = lib.unpack_tril(np.ascontiguousarray(raw.T))
    raw = np.matmul(X.T, np.matmul(raw, X))
    B = {}
    for irrep in range(4):
        W, keep = adapted_functions(operations, functions, irrep)
        lower = np.linalg.cholesky(W.T @ metric @ W)
        for a in range(4):
            T = raw[keep][:, blocks[a], blocks[a ^ irrep]]
            B[a, a ^ irrep] = solve_triangular(
                lower, T.reshape(len(keep), -1), lower=True).reshape(T.shape)
    return S, X, blocks, B


def diagonalize(F, blocks):
    C, e = np.zeros_like(F), np.zeros(len(F))
    for b in blocks:
        e[b], C[b, b] = eigh(F[b, b])
    order = np.argsort(e, kind="stable")
    return e[order], C[:, order]


def fock_matrix(h, blocks, B, C):
    F, D = h.copy(), C @ C.T
    charge = sum(np.einsum("Lpq,pq->L", B[a, a], D[b, b])
                 for a, b in enumerate(blocks))
    for a, p in enumerate(blocks):
        F[p, p] += 2 * np.einsum("Lpq,L->pq", B[a, a], charge)
        for b, q in enumerate(blocks):
            orbitals = C[q][:, C[q].any(axis=0)]
            Y = np.matmul(B[a, b], orbitals)
            F[p, p] -= np.tensordot(Y, Y, axes=([0, 2], [0, 2]))
    return F, D


def hartree_fock(mol, S, X, blocks, B, density):
    nocc = mol.nelectron // 2
    h = X.T @ scf.hf.get_hcore(mol) @ X
    w, v = diagonalize(-X.T @ S @ density @ S @ X / 2, blocks)
    C = v * np.sqrt(np.clip(-w, 0, None))
    focks, errors = [], []
    for cycle in range(200):
        F, D = fock_matrix(h, blocks, B, C)
        error = F @ D - D @ F
        size = np.abs(error).max()
        if cycle > 0 and size < 1e-5:
            break
        focks, errors = (focks + [F])[-8:], (errors + [error])[-8:]
        m = len(focks)
        A = np.zeros((m + 1, m + 1))
        A[:m, :m] = [[np.sum(x * y) for y in errors] for x in errors]
        A[:m, :m] /= np.abs(A[:m, :m]).max()
        A[m, :m] = A[:m, m] = 1
        mix = np.linalg.lstsq(A, np.eye(m + 1)[m], rcond=1e-14)[0][:m]
        trial = sum(c * f for c, f in zip(mix, focks))
        if size > 0.05:
            trial = trial - 0.3 * D  # holds the occupied space early on
        C = diagonalize(trial, blocks)[1][:, :nocc]
    else:
        raise RuntimeError("Hartree-Fock did not converge")
    e, C = diagonalize(F, blocks)
    return np.sum(D * (h + F)) + mol.energy_nuc(), e, C


def repulsion(blocks, B, left, right):
    size = left.shape[1] * right.shape[1]
    V = np.zeros((size, size))
    for irrep in range(4):
        T = sum(np.matmul(np.matmul(left[blocks[a]].T, B[a, a ^ irrep]),
                          right[blocks[a ^ irrep]]) for a in range(4))
        T = T.reshape(len(T), -1)
        columns = np.flatnonzero(T.any(axis=0))
        T = T[:, columns]
        V[np.ix_(columns, columns)] += T.T @ T
    return V.reshape(left.shape[1], right.shape[1],
                     left.shape[1], right.shape[1])


def check_symmetry_code():
    atoms = [("C", (0, 0, 0.67)), ("C", (0, 0, -0.67))]
    atoms += [("H", (0, y, z)) for y in (0.92, -0.92) for z in (1.23, -1.23)]
    mol = gto.M(atom=atoms, basis="def2-svp", verbose=0)
    S, X, blocks, B = symmetry_factors(mol, atoms)
    guess = np.array(scf.hf.init_guess_by_minao(mol))
    energy, e, C = hartree_fock(mol, S, X, blocks, B, guess)
    mf = scf.RHF(mol).density_fit(auxbasis=FITTING)
    mf.conv_tol = 1e-10
    reference = mf.kernel()
    nocc = mol.nelectron // 2
    V = repulsion(blocks, B, C[:, :nocc], C[:, nocc:])
    o, v = X @ C[:, :nocc], X @ C[:, nocc:]
    direct = mf.with_df.ao2mo((o, v, o, v), compact=False).reshape(V.shape)
    assert abs(energy - reference) < 1e-6
    assert np.abs(V - direct).max() < 1e-6
    print(f"ethylene HF, symmetry blocks / no symmetry (Eh): "
          f"{energy:.6f} / {reference:.6f}")


CC_BOND, CH_BOND = 1.43, 1.08


def ferrocene(R):
    radius = CC_BOND / (2 * np.sin(np.pi / 5))
    atoms = [("Fe", (0.0, 0.0, 0.0))]
    for z in (R, -R):
        for k in range(5):
            x, y = np.cos(2 * np.pi * k / 5), np.sin(2 * np.pi * k / 5)
            atoms.append(("C", (radius * x, radius * y, z)))
            outer = radius + CH_BOND
            atoms.append(("H", (outer * x, outer * y, z)))
    return atoms, gto.M(atom=atoms, verbose=0, basis={
        "Fe": "def2-svp", "C": "6-31g", "H": "sto-3g"})


def span_projector(S, index):
    return S[:, index] @ np.linalg.solve(S[np.ix_(index, index)], S[index, :])


def select_space(C, energies, projector, count):
    weight, vectors = eigh(C.T @ projector @ C)
    kept, dropped = weight[-count], weight[-count - 1]
    vectors = vectors[:, -count:]
    e, rotation = eigh(vectors.T @ (energies[:, None] * vectors))
    return C @ vectors @ rotation, e, kept, dropped


def leading_promotion(t2, d_matrix):
    density = 2 * np.einsum("ijac,ijbc->ab", t2,
                            2 * t2 - t2.transpose(0, 1, 3, 2), optimize=True)
    occupation, vectors = eigh((density + density.T) / 2)
    top = vectors[:, -2:]
    return occupation[-2:].mean(), np.trace(top.T @ d_matrix @ top) / 2


NCORE, NOCC, NSUB = 19, 48, 9


def one_distance(R, old_orbitals):
    atoms, mol = ferrocene(R)
    S, X, blocks, B = symmetry_factors(mol, atoms)
    labels = mol.ao_labels(fmt=None)
    iron_d = [p for p, q in enumerate(labels) if q[1] == "Fe" and "d" in q[2]]
    iron_f = [p for p, q in enumerate(labels) if q[1] == "Fe" and "f" in q[2]]
    ring_pi = [p for p, q in enumerate(labels)
               if q[1] == "C" and "p" in q[2] and q[3] == "z"]
    if old_orbitals is None:
        # Start from low-spin d6: the xz and yz functions mostly empty.
        scale = np.ones(mol.nao)
        for p in iron_d:
            scale[p] = np.sqrt((0.5 if labels[p][3] in ("xz", "yz")
                                else 2.0) / 1.2)
        guess = np.array(scf.hf.init_guess_by_minao(mol))
        guess = scale[:, None] * guess * scale[None, :]
    else:
        Y = old_orbitals
        guess = 2 * Y @ np.linalg.solve(Y.T @ S @ Y, Y.T)
    e_hf, e, C = hartree_fock(mol, S, X, blocks, B, guess)
    assert e[NCORE] - e[NCORE - 1] > 0.5
    val, vir = slice(NCORE, NOCC), slice(NOCC, None)
    valence = second_order(repulsion(blocks, B, C[:, val], C[:, vir]),
                           e[val], e[vir])
    # Iron d/f and ring p_z span, split into occupied and virtual parts.
    chosen = iron_d + iron_f + ring_pi
    P = X.T @ span_projector(S, chosen) @ X
    Co, eo, keep_o, drop_o = select_space(C[:, val], e[val], P, NSUB)
    Cv, ev, keep_v, drop_v = select_space(C[:, vir], e[vir], P,
                                         len(chosen) - NSUB)
    assert keep_o - drop_o > 0.3 and keep_v - drop_v > 0.3
    Ca, ea = np.hstack([Co, Cv]), np.concatenate([eo, ev])
    eri = repulsion(blocks, B, Ca, Ca)
    o, v = slice(0, NSUB), slice(NSUB, None)
    mean_field = (2 * np.einsum("pqii->pq", eri[:, :, o, o])
                  - np.einsum("piiq->pq", eri[:, o, o, :]))
    sub = second_order(eri[o, v, o, v], eo, ev)
    cluster = coupled_cluster(np.diag(ea) - mean_field, eri, ea, NSUB)
    assert abs(sub["E2"] - cluster["E2"]) < 1e-5
    Pd = X.T @ span_projector(S, iron_d) @ X
    w = np.diag(Co.T @ Pd @ Co)
    d_virtual = Cv.T @ Pd @ Cv
    occ2, dpart = leading_promotion(cluster["t2_first"], d_virtual)
    occ_cc, _ = leading_promotion(cluster["t2"], d_virtual)
    data = dict(hf=e_hf, gap=e[NOCC] - e[NOCC - 1],
                val=valence["E2"], damped=valence["damped"],
                valK=valence["K"], valN=valence["N"],
                sub=sub["E2"], K=sub["K"], N=sub["N"],
                third=cluster["E3"], ccsd=cluster["ccsd"],
                ccsdt=cluster["ccsdt"], T1=cluster["T1"],
                dd=w @ sub["pairs"] @ w,
                dpi=2 * w @ sub["pairs"] @ (1 - w),
                pipi=(1 - w) @ sub["pairs"] @ (1 - w),
                nd=2 * w.sum(), occ2=occ2, occ_cc=occ_cc, dpart=dpart,
                keep=min(keep_o, keep_v), drop=max(drop_o, drop_v))
    return data, X @ C[:, :NOCC]


def polynomial(R, E):
    return np.poly1d(np.polyfit(1 / R, E - E.mean(), len(R) - 1))


def minimum(R, E):
    p = polynomial(R, E)
    for x in p.deriv().roots:
        if abs(x.imag) < 1e-10 and 1 / 2.5 < x.real < 1 / 1.1:
            if p.deriv(2)(x.real) > 0:
                return 1 / x.real
    return np.nan


def slope(R, E, at):
    return -polynomial(R, E).deriv()(1 / at) / at**2


check_on_determinants()
check_symmetry_code()
distances = np.array([1.40, 1.58, 1.78, 2.00])
results, orbitals = [], None
for R in distances:
    data, orbitals = one_distance(R, orbitals)
    results.append(data)
q = {key: np.array([r[key] for r in results]) for key in results[0]}


def row(label, values, digits=4):
    print(label + ": " + " ".join(f"{x:.{digits}f}" for x in values))


print(f"C-C and C-H bonds (angstrom): {CC_BOND:.2f} {CH_BOND:.2f}")
print("Rows below list values in the order of these distances")
row("R (angstrom)", distances, 2)
row("HF energy (Eh)", q["hf"], 5)
row("HOMO-LUMO gap (Eh)", q["gap"])
row("valence E2 (Eh)", q["val"], 5)
row("valence K (Eh^2)", q["valK"])
row("valence N (no unit)", q["valN"])
row("valence gap D_h (Eh)", q["valK"] / -q["val"])
row("valence kappa-MP2 (Eh)", q["damped"], 5)
row("subspace E2 (Eh)", q["sub"], 5)
row("subspace K (Eh^2)", q["K"], 5)
row("subspace N (no unit)", q["N"], 5)
row("subspace gap D_h (Eh)", q["K"] / -q["sub"])
row("subspace gap D_m (Eh)", -q["sub"] / q["N"])
row("subspace E3 (Eh)", q["third"], 5)
row("subspace CCSD (Eh)", q["ccsd"], 5)
row("subspace CCSD(T) (Eh)", q["ccsdt"], 5)
row("E2 of d-d pairs (Eh)", q["dd"], 5)
row("E2 of d-pi pairs (Eh)", q["dpi"], 5)
row("E2 of pi-pi pairs (Eh)", q["pipi"], 5)
row("d-span content of occupied (electrons)", q["nd"], 3)
row("leading promotion, MP2 (electrons)", q["occ2"])
row("leading promotion, CCSD (electrons)", q["occ_cc"])
row("d share of leading MP2 promotion", q["dpart"], 3)
row("T1 diagnostic (no unit)", q["T1"])
print(f"weakest kept / strongest dropped projection: "
      f"{q['keep'].min():.3f} / {q['drop'].max():.3f}")
print(f"subspace log change, {distances[-1]:.2f} to {distances[0]:.2f} A:")
print(f"  ln|E2| {np.log(q['sub'][0]/q['sub'][-1]):.4f}, "
      f"ln K {np.log(q['K'][0]/q['K'][-1]):.4f}, "
      f"-ln D_h {np.log(q['sub'][0]*q['K'][-1]/q['sub'][-1]/q['K'][0]):.4f}")

at = 1.70
print(f"Slopes dE/dR at R = {at:.2f} angstrom (mEh/angstrom):")
for name, key in (("HF", "hf"), ("valence E2", "val"), ("subspace E2", "sub"),
                  ("subspace E3", "third"), ("subspace CCSD", "ccsd"),
                  ("subspace CCSD(T)", "ccsdt")):
    print(f"  {name}: {1000*slope(distances, q[key], at):.1f}")

hf = q["hf"]
curves = {"HF": hf, "valence MP2": hf + q["val"],
          "valence kappa-MP2": hf + q["damped"],
          "subspace MP2": hf + q["sub"],
          "subspace MP3": hf + q["sub"] + q["third"],
          "subspace CCSD": hf + q["ccsd"],
          "subspace CCSD(T)": hf + q["ccsdt"],
          "composite": hf + q["val"] + q["ccsdt"] - q["sub"]}
best = {name: minimum(distances, E) for name, E in curves.items()}
print("Minima of R (angstrom):")
for name, value in best.items():
    print(f"  {name}: {value:.3f}")
print(f"three-point minima, HF / valence MP2 (angstrom): "
      f"{minimum(distances[1:], hf[1:]):.3f} / "
      f"{minimum(distances[:3], curves['valence MP2'][:3]):.3f}")

assert q["gap"].min() > 0.2
assert best["subspace MP2"] < best["subspace CCSD(T)"] < best["HF"]
assert best["valence MP2"] < best["composite"] < best["HF"]
assert best["valence kappa-MP2"] > best["valence MP2"]
print("tests ok")
```

It prints:

```
LiH third order, determinants / amplitudes (Eh): -0.0045714 / -0.0045714
LiH full diagonalization / CCSD(T) (Eh): -0.020460 / -0.020457
ethylene HF, symmetry blocks / no symmetry (Eh): -77.977356 / -77.977356
C-C and C-H bonds (angstrom): 1.43 1.08
Rows below list values in the order of these distances
R (angstrom): 1.40 1.58 1.78 2.00
HF energy (Eh): -1646.22416 -1646.36120 -1646.41972 -1646.42233
HOMO-LUMO gap (Eh): 0.4746 0.4700 0.4586 0.4389
valence E2 (Eh): -1.30944 -1.19932 -1.11260 -1.05732
valence K (Eh^2): 3.7745 3.4602 3.2216 3.0618
valence N (no unit): 0.5524 0.5037 0.4640 0.4411
valence gap D_h (Eh): 2.8825 2.8851 2.8956 2.8959
valence kappa-MP2 (Eh): -1.20364 -1.10410 -1.02639 -0.97554
subspace E2 (Eh): -0.37856 -0.31764 -0.26516 -0.23064
subspace K (Eh^2): 1.21180 1.05162 0.92585 0.84038
subspace N (no unit): 0.17622 0.14942 0.12316 0.10638
subspace gap D_h (Eh): 3.2011 3.3107 3.4916 3.6437
subspace gap D_m (Eh): 2.1483 2.1258 2.1530 2.1680
subspace E3 (Eh): 0.07984 0.03149 -0.00125 -0.01700
subspace CCSD (Eh): -0.37797 -0.36037 -0.33092 -0.30153
subspace CCSD(T) (Eh): -0.39433 -0.37783 -0.34834 -0.31779
E2 of d-d pairs (Eh): -0.18885 -0.13260 -0.10284 -0.09144
E2 of d-pi pairs (Eh): -0.12893 -0.12005 -0.09468 -0.06876
E2 of pi-pi pairs (Eh): -0.06078 -0.06499 -0.06765 -0.07043
d-span content of occupied (electrons): 8.038 7.720 7.397 7.069
leading promotion, MP2 (electrons): 0.0682 0.0543 0.0398 0.0305
leading promotion, CCSD (electrons): 0.0702 0.0856 0.1028 0.1151
d share of leading MP2 promotion: 0.601 0.561 0.495 0.366
T1 diagnostic (no unit): 0.0544 0.0698 0.0710 0.0602
weakest kept / strongest dropped projection: 0.494 / 0.495
subspace log change, 2.00 to 1.40 A:
  ln|E2| 0.4955, ln K 0.3660, -ln D_h 0.1295
Slopes dE/dR at R = 1.70 angstrom (mEh/angstrom):
  HF: -248.7
  valence E2: 413.6
  subspace E2: 252.6
  subspace E3: -152.5
  subspace CCSD: 150.0
  subspace CCSD(T): 150.9
Minima of R (angstrom):
  HF: 1.897
  valence MP2: 1.556
  valence kappa-MP2: 1.592
  subspace MP2: 1.697
  subspace MP3: 1.808
  subspace CCSD: 1.767
  subspace CCSD(T): 1.765
  composite: 1.655
three-point minima, HF / valence MP2 (angstrom): 1.896 / 1.565
tests ok
```
